# Low-frequency scattering of lattice waves by one pinned atom: a numerical check

```python
"""Scattering of scalar waves by one rigidly pinned atom, simple cubic lattice.

Result under test: sigma(0) = a^2 / (4 pi g^2), about 1.25 a^2, where
  g      = static lattice Green function at its own site (units 1/K),
  a      = lattice constant, K = nearest-neighbour spring, M = atomic mass,
  lam    = (omega/omega0)^2 with omega0^2 = K/M,
  k      = wave number times a, incident along [100],
  G(k)   = outgoing Green function at its own site,
  V      = site defect: gamma (spring to ground / K) - mu*lam (excess mass / M).
At any frequency sigma/a^2 = |S|^2 Im G / sin k, S = V/(1+V G); pin: S = 1/G.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve, cg, eigsh
from scipy.integrate import quad, simpson
from scipy.special import ive, j0
from scipy import constants as const

PI = np.pi


def static_green(n):
    """Static Green function at site n from the Bessel-function integral."""
    def integrand(s):
        t = s * s
        return 2 * s * ive(n[0], 2*t) * ive(n[1], 2*t) * ive(n[2], 2*t)
    s_max = 100.0
    body = quad(integrand, 0, 5, limit=400)[0]
    body += quad(integrand, 5, s_max, limit=400)[0]
    return body + 2 * (4 * PI)**-1.5 / s_max      # diffusive tail


def lam_of(k):
    return 4 * np.sin(k / 2)**2


# Time integral for the outgoing Green function, with a slow Gaussian cutoff
# (its broadening lowers the pin's sigma at the smallest k in the fourth decimal)
T_CUT, DT = 2000.0, 0.025
times = np.arange(480001) * DT
kernel = j0(2 * times)**3 * np.exp(-0.5 * (times / T_CUT)**2)


def green(k):
    phase = np.exp(1j * (lam_of(k) - 6) * times)
    return 1j * simpson(phase * kernel, dx=DT)


def sigma_formula(k, gamma=0.0, mu=0.0, pinned=False):
    G = green(k)
    V = gamma - mu * lam_of(k)
    source = 1 / G if pinned else V / (1 + V * G)
    return abs(source)**2 * G.imag / np.sin(k)


def sigma_lattice(k, gamma=0.0, mu=0.0, pinned=False, size=30, free=10):
    """Solve the equations of motion with absorbing borders; measure flux.

    The wave scattered by one site has full cubic symmetry, so only sites
    x >= y >= z >= 0 are kept. Returns sigma/a^2 through two cubes."""
    lam = lam_of(k)

    def stretch(x):
        depth = max(0.0, abs(x) - free) / (size - free)
        return 1 + 1j * (0.9 / k) * depth**2

    sites = [(x, y, z) for x in range(size)
             for y in range(x + 1) for z in range(y + 1)]
    index = {s: i for i, s in enumerate(sites)}
    rows, cols, vals = [], [], []
    rhs = np.zeros(len(sites), complex)
    for i, site in enumerate(sites):
        if i == 0 and pinned:
            rows.append(0)
            cols.append(0)
            vals.append(1.0)
            rhs[0] = -1.0                 # cancels the incident displacement
            continue
        diagonal = -lam
        if i == 0:
            V = gamma - mu * lam
            diagonal += V
            rhs[0] = -V
        for axis in range(3):
            for step in (-1, 1):
                c = site[axis]
                w = 1 / (stretch(c) * stretch(c + step / 2))
                diagonal += w
                near = list(site)
                near[axis] = abs(c + step)
                j = index.get(tuple(sorted(near, reverse=True)))
                if j is not None:
                    rows.append(i)
                    cols.append(j)
                    vals.append(-w)
        rows.append(i)
        cols.append(i)
        vals.append(diagonal)
    matrix = sp.coo_matrix((vals, (rows, cols)), dtype=complex).tocsc()
    u = spsolve(matrix, rhs)

    def field(x, y, z):
        return u[index[tuple(sorted((abs(x), abs(y), abs(z)), reverse=True))]]

    result = []
    for m in (2, 6):
        flux = 6 * sum((np.conj(field(m, y, z)) * field(m + 1, y, z)).imag
                       for y in range(-m, m + 1) for z in range(-m, m + 1))
        result.append(flux / np.sin(k))
    return result


def laplacian(n, periodic):
    one = sp.diags([-np.ones(n-1), 2*np.ones(n), -np.ones(n-1)],
                   [-1, 0, 1]).tolil()
    if periodic:
        one[0, n-1] = one[n-1, 0] = -1
    one, eye = one.tocsr(), sp.identity(n, format="csr")
    return (sp.kron(sp.kron(one, eye), eye) + sp.kron(sp.kron(eye, one), eye)
            + sp.kron(sp.kron(eye, eye), one)).tocsr()


# --- static Green function: Bessel integral against Brillouin-zone sum
g = static_green((0, 0, 0))


def zone_sum(n):
    e = 2 - 2 * np.cos(2 * PI * (np.arange(n) + 0.5) / n)
    return np.mean(1 / (e[:, None, None] + e[None, :, None] + e[None, None, :]))


g_zone = 2 * zone_sum(80) - zone_sum(40)          # removes the 1/n error
assert abs(g_zone - g) < 2e-5
far_ratios = []
for n in ((10, 0, 0), (6, 6, 6)):
    far_ratios.append(static_green(n) * 4 * PI * np.linalg.norm(n))
    assert abs(far_ratios[-1] - 1) < 0.01

# --- static force on the pin when a distant shell is displaced by one unit
R = 20
box = laplacian(2 * R + 1, False)
x = np.arange(-R, R + 1)
r2 = (x[:, None, None]**2 + x[None, :, None]**2 + x[None, None, :]**2).ravel()
moving = np.where((r2 < R * R) & (r2 > 0))[0]
shell = np.where(r2 >= R * R)[0]
load = -np.asarray(box[moving][:, shell].sum(axis=1)).ravel()
u_static, info = cg(box[moving][:, moving], load)
assert info == 0
force = u_static[r2[moving] == 1].sum()
g_force = 1 / force + 1 / (4 * PI * R)
assert abs(g_force - g) < 3e-4                    # shell radius is ragged

# --- limit of the finite-frequency formula
sigma0 = 1 / (4 * PI * g**2)
k_list = (0.1, 0.2, 0.5, 1.0)
sigma_pin = [sigma_formula(k, pinned=True) for k in k_list]
assert abs(sigma_pin[0] / sigma0 - 1) < 2e-3
assert abs(green(0.1).imag * 4 * PI / 0.1 - 1) < 5e-3
assert abs(green(0.1).real / g - 1) < 5e-3
assert round(sigma0, 2) == 1.25

# --- full lattice solutions for pin, ground spring and heavy free atom
cases = [("pin, k=0.4", 0.4, dict(pinned=True)),
         ("pin, k=0.8", 0.8, dict(pinned=True)),
         ("ground spring gamma=2, k=0.4", 0.4, dict(gamma=2.0)),
         ("free atom mu=50, k=0.4", 0.4, dict(mu=50.0))]
comparison = []
for name, k, defect in cases:
    inner, outer = sigma_lattice(k, **defect)
    predicted = sigma_formula(k, **defect)
    assert abs(inner / outer - 1) < 1e-6          # energy is conserved
    assert abs(inner / predicted - 1) < 0.01      # small border reflection
    comparison.append((name, inner, predicted))

# --- ground spring keeps a finite limit; free mass gives the fourth power
spring_limit = 2.0**2 / (4 * PI * (1 + 2.0 * g)**2)
assert abs(sigma_formula(0.1, gamma=2.0) / spring_limit - 1) < 5e-3
mu_ge = (72.63 - 28.09) / 28.09
rayleigh_ratio = sigma_formula(0.2, mu=mu_ge) / sigma_formula(0.1, mu=mu_ge)
assert abs(rayleigh_ratio / 16 - 1) < 0.05
heavy = [sigma_formula(k, mu=100.0) for k in k_list]

# --- collective cutoff: one pin in each periodic cell of N^3 sites
cutoff_ratio = {}
for N in (8, 16):
    cell = laplacian(N, True)[1:, 1:].tocsc()
    lowest = eigsh(cell, k=1, sigma=0, which="LM",
                   return_eigenvectors=False)[0]
    cutoff_ratio[N] = lowest * N**3 * g
assert abs(cutoff_ratio[16] - 1) < 0.08
assert abs(cutoff_ratio[8] - 1) > 1.5 * abs(cutoff_ratio[16] - 1)

# --- worked example, rough silicon-like inputs
a_nm, c_long, c_trans = 0.27, 8400.0, 5800.0
freq, pins_cm3 = 1.0e12, 1.0e19
kappa, heat_cap = 150.0, 1.66e6
c_mean = ((c_long**-3 + 2 * c_trans**-3) / 3)**(-1 / 3)
omega0 = c_mean / (a_nm * 1e-9)
K_spring = 28.09 * const.atomic_mass * omega0**2
k_ex = 2 * np.arcsin(2 * PI * freq / (2 * omega0))
sigma_ex = sigma_formula(k_ex, pinned=True)
pins_nm3 = pins_cm3 * 1e-21
sigma_nm2 = sigma0 * a_nm**2
path_nm = 1 / (pins_nm3 * sigma_nm2)
fraction = pins_nm3 * a_nm**3
f_cut = omega0 * np.sqrt(fraction / g) / (2 * PI)
# power radiated by a point force into both polarizations, over all angles
radiated = quad(lambda m: 0.5 * (m*m / c_long**3 + (1-m*m) / c_trans**3),
                -1, 1)[0] * c_mean**3
assert abs(radiated - 1) < 1e-9
ratio_long, ratio_trans = (radiated * c_mean / c for c in (c_long, c_trans))
path_300 = 3 * kappa / (heat_cap * c_mean) * 1e9
sigma_ge = sigma_formula(k_ex, mu=mu_ge)

print(f"g, Bessel integral (1/K): {g:.6f}")
print(f"g, Brillouin-zone sum (1/K): {g_zone:.6f}")
print(f"g, static force in ball R={R} a (1/K): {g_force:.5f}")
print(f"4 pi r G(r), sites (10,0,0), (6,6,6): "
      f"{far_ratios[0]:.4f}, {far_ratios[1]:.4f}")
print(f"static site stiffness 1/g (K): {1/g:.4f}")
print(f"scattering length 1/(4 pi g) (a): {1/(4*PI*g):.4f}")
print(f"sigma(0) of the pin (a^2): {sigma0:.4f}")
for k, s, h in zip(k_list, sigma_pin, heavy):
    print(f"k a={k}: sigma pin {s:.4f}, free atom mu=100 {h:.4f} (a^2)")
print(f"resonance estimate for mu=100, k a: {np.sqrt(1/(100*g)):.3f}")
for name, direct, predicted in comparison:
    print(f"{name}: lattice {direct:.4f}, formula {predicted:.4f} (a^2)")
print(f"ground spring gamma=2, sigma(0) (a^2): {spring_limit:.4f}")
print(f"Ge-mass atom, sigma(k a=0.2)/sigma(0.1): {rayleigh_ratio:.2f}")
for N, ratio in cutoff_ratio.items():
    print(f"pin array N={N}: cutoff lam / (c/g): {ratio:.4f}")
print("Example (simple cubic model, rough silicon-like inputs)")
print(f"lattice constant (nm): {a_nm}")
print(f"sound speeds long., trans. (m/s): {c_long:.0f}, {c_trans:.0f}")
print(f"Debye-type mean of these speeds (m/s): {c_mean:.0f}")
print(f"omega0 (rad/s): {omega0:.3e}")
print(f"spring K for mass 28.09 u (N/m): {K_spring:.1f}")
print(f"static site stiffness K/g (N/m): {K_spring/g:.0f}")
print(f"phonon frequency (THz): {freq/1e12:.1f}; k a: {k_ex:.4f}")
print(f"pin density (cm^-3): {pins_cm3:.1e}; site fraction: {fraction:.3e}")
print(f"sigma(0) (nm^2): {sigma_nm2:.4f}")
print(f"mean free path from sigma(0) (nm): {path_nm:.0f}")
print(f"finite-frequency change of sigma (%): {100*(sigma_ex/sigma0-1):.2f}")
print(f"collective cutoff frequency (THz): {f_cut/1e12:.3f}")
print(f"(cutoff/phonon frequency)^2 (%): {100*(f_cut/freq)**2:.2f}")
print(f"sigma factor, longitudinal incidence: {ratio_long:.3f}")
print(f"sigma factor, transverse incidence: {ratio_trans:.3f}")
print(f"rough conductivity (W/(m K)): {kappa:.0f}")
print(f"rough heat capacity (J/(m^3 K)): {heat_cap:.2e}")
print(f"mean intrinsic free path at 300 K (nm): {path_300:.0f}")
print(f"Ge excess mass mu: {mu_ge:.3f}")
print(f"Ge-mass free atom, sigma at 1 THz (a^2): {sigma_ge:.3e}")
print(f"pin / Ge-mass cross section at 1 THz: {sigma_ex/sigma_ge:.0f}")
print("ALL CHECKS PASSED")
```

It prints:

```
g, Bessel integral (1/K): 0.252731
g, Brillouin-zone sum (1/K): 0.252732
g, static force in ball R=20 a (1/K): 0.25279
4 pi r G(r), sites (10,0,0), (6,6,6): 1.0026, 0.9985
static site stiffness 1/g (K): 3.9568
scattering length 1/(4 pi g) (a): 0.3149
sigma(0) of the pin (a^2): 1.2459
k a=0.1: sigma pin 1.2462, free atom mu=100 0.1425 (a^2)
k a=0.2: sigma pin 1.2486, free atom mu=100 308.3507 (a^2)
k a=0.5: sigma pin 1.2635, free atom mu=100 1.7712 (a^2)
k a=1.0: sigma pin 1.3241, free atom mu=100 1.4280 (a^2)
resonance estimate for mu=100, k a: 0.199
pin, k=0.4: lattice 1.2570, formula 1.2570 (a^2)
pin, k=0.8: lattice 1.2934, formula 1.2934 (a^2)
ground spring gamma=2, k=0.4: lattice 0.1452, formula 0.1452 (a^2)
free atom mu=50, k=0.4: lattice 4.7544, formula 4.7543 (a^2)
ground spring gamma=2, sigma(0) (a^2): 0.1404
Ge-mass atom, sigma(k a=0.2)/sigma(0.1): 16.44
pin array N=8: cutoff lam / (c/g): 1.1211
pin array N=16: cutoff lam / (c/g): 1.0583
Example (simple cubic model, rough silicon-like inputs)
lattice constant (nm): 0.27
sound speeds long., trans. (m/s): 8400, 5800
Debye-type mean of these speeds (m/s): 6311
omega0 (rad/s): 2.337e+13
spring K for mass 28.09 u (N/m): 25.5
static site stiffness K/g (N/m): 101
phonon frequency (THz): 1.0; k a: 0.2696
pin density (cm^-3): 1.0e+19; site fraction: 1.968e-04
sigma(0) (nm^2): 0.0908
mean free path from sigma(0) (nm): 1101
finite-frequency change of sigma (%): 0.40
collective cutoff frequency (THz): 0.104
(cutoff/phonon frequency)^2 (%): 1.08
sigma factor, longitudinal incidence: 0.751
sigma factor, transverse incidence: 1.088
rough conductivity (W/(m K)): 150
rough heat capacity (J/(m^3 K)): 1.66e+06
mean intrinsic free path at 300 K (nm): 43
Ge excess mass mu: 1.586
Ge-mass free atom, sigma at 1 THz (a^2): 1.129e-03
pin / Ge-mass cross section at 1 THz: 1108
ALL CHECKS PASSED
```
